# Zero-bias conductance of a single-channel normal–superconductor junction, derived twice: verification in Python

```python
"""
Result under test: zero-bias conductance of a one-mode normal-superconductor
junction, G = (4 e^2/h) T^2/(2-T)^2, T = normal-state transmission.
Independent road: direct matching of the Bogoliubov-de Gennes (BdG) waves
(u = electron part, v = hole part) through piecewise-constant layers, with
full wave numbers, i.e. without the Andreev approximation.
Energies in eV, lengths in nm; excitation energies count from the Fermi level,
potentials from the lead band bottom.
mu = Fermi energy above the lead band bottom, gap = pair potential,
layers = [(width, potential), ...] from the lead to the superconductor,
v_right = band-bottom shift in the superconductor, c = hbar^2/(2 m).
R_he = electron-to-hole and R_ee = electron-to-electron reflection probability.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

e = const.e
mass_ratio = 0.026
mu = 0.010
C0 = const.hbar**2 / (2 * mass_ratio * const.m_e) / e * 1e18


def transfer(energy, layers, c):
    """Carries (psi, psi') from the right end of the layers to the left end."""
    total = np.eye(2, dtype=complex)
    for width, potential in layers:
        q = np.sqrt(complex((mu + energy - potential) / c))
        total = total @ np.array(
            [[np.cos(q * width), -np.sin(q * width) / q],
             [q * np.sin(q * width), np.cos(q * width)]])
    return total


def normal_smatrix(energy, layers, v_right=0.0, c=C0):
    """Flux-normalised r, t (from left) and r', t' (from right), gap = 0."""
    k = np.sqrt((mu + energy) / c)
    ks = np.sqrt((mu + energy - v_right) / c)
    m = transfer(energy, layers, c)
    out_right = m @ np.array([1, 1j * ks])
    in_right = m @ np.array([1, -1j * ks])
    r, t = np.linalg.solve(
        np.array([[1, -out_right[0]], [-1j * k, -out_right[1]]]),
        np.array([-1, -1j * k]))
    rp, tp = np.linalg.solve(
        np.array([[-out_right[0], 1], [-out_right[1], -1j * k]]), in_right)
    return r, t * np.sqrt(ks / k), rp, tp * np.sqrt(k / ks)


def transmission(layers, v_right=0.0, c=C0):
    return abs(normal_smatrix(0.0, layers, v_right, c)[1])**2


def bdg(energy, layers, gap, v_right=0.0, c=C0, broadening=0.0):
    """Amplitudes r_ee, r_he for an electron incident from the lead."""
    ke, kh = np.sqrt((mu + energy) / c), np.sqrt((mu - energy) / c)
    m_e = transfer(energy, layers, c)
    m_h = transfer(-energy, layers, c)
    es = complex(energy, broadening)
    root = np.sqrt(es * es - gap * gap + 0j)
    a = np.zeros((4, 4), dtype=complex)
    a[:, 0] = [1, -1j * ke, 0, 0]
    a[:, 1] = [0, 0, 1, 1j * kh]
    for column, xi in ((2, root), (3, -root)):
        q = np.sqrt((mu - v_right + xi) / c)
        if q.imag < 0:
            q = -q                      # keep the wave that decays inside
        wave = np.array([1, 1j * q])
        a[:2, column] = -(m_e @ wave)
        a[2:, column] = -(m_h @ wave) * (es - xi) / gap
    x = np.linalg.solve(a, np.array([-1, -1j * ke, 0, 0], dtype=complex))
    return x[0], x[1] * np.sqrt(kh / ke)


def r_he_prob(*args, **kw):
    return abs(bdg(*args, **kw)[1])**2


def formula(t):
    return t**2 / (2 - t)**2


# --- Matching algebra with random, non-symmetric unitary scatterers ---
rng = np.random.default_rng(4)
for _ in range(20):
    s, _upper = np.linalg.qr(rng.normal(size=(2, 2))
                             + 1j * rng.normal(size=(2, 2)))
    (r, tp), (t, rp) = s
    phi = rng.uniform(0, 2 * np.pi)
    eh, he = -1j * np.exp(-1j * phi), -1j * np.exp(1j * phi)
    # unknowns: electron to S, electron from S, hole from S, hole to S
    system = np.array([[1, -rp, 0, 0], [0, 1, 0, -he],
                       [-eh, 0, 1, 0], [0, 0, -np.conj(rp), 1]])
    x = np.linalg.solve(system, np.array([t, 0, 0, 0]))
    hole_out, electron_out = np.conj(tp) * x[2], r + tp * x[1]
    assert abs(abs(hole_out)**2 - formula(abs(t)**2)) < 1e-11
    assert abs(electron_out - 2 * r / (1 + abs(r)**2)) < 1e-11

# --- Zero-energy law against BdG matching, gap/mu = 1e-6 ---
small_gap = 1e-8
height = 0.012
crossing = brentq(lambda t: 2 * formula(t) - t, 0.3, 0.95)
assert abs(crossing - (3 - np.sqrt(5))) < 1e-10
print("T, R_he from BdG, R_he formula, G_NS/G_N from BdG (no unit)")
for target in (0.1, 0.5, crossing, 0.9, 1.0):
    width = 0.0 if target == 1.0 else brentq(
        lambda w: transmission([(w, height)]) - target, 0.0, 200.0, xtol=1e-12)
    value = r_he_prob(0.0, [(width, height)], small_gap)
    assert abs(value - formula(target)) < 2e-5
    print(f"  {target:.4f}  {value:.5f}  {formula(target):.5f}"
          f"  {2 * value / target:.4f}")

for layers, step in (([(6, 0.02), (23, 0.003), (9, 0.014)], 0.0),
                     ([(10, 0.012), (37, 0.0)], -0.015),
                     ([(4, 0.03), (15, -0.004)], 0.005)):
    value = r_he_prob(0.0, layers, small_gap, step)
    assert abs(value - formula(transmission(layers, step))) < 2e-5


# --- Perfect transparency reached by resonance of two equal barriers ---
def double(separation):
    return [(10, height), (separation, 0.0), (10, height)]


grid = np.linspace(1, 45, 441)
best = grid[np.argmax([transmission(double(d)) for d in grid])]
best = minimize_scalar(lambda d: -transmission(double(d)), method="bounded",
                       bounds=(best - 0.2, best + 0.2),
                       options={"xatol": 1e-9}).x
t_res = transmission(double(best))
r_res = r_he_prob(0.0, double(best), small_gap)
assert t_res > 1 - 1e-7 and r_res > 1 - 2e-5
print(f"Double barrier: separation {best:.2f} nm, one barrier T "
      f"{transmission([(10, height)]):.4f}")
print(f"  resonant T {t_res:.6f}, R_he from BdG {r_res:.6f}")

# --- Complex amplitude at finite energy with a long spacer ---
# tolerance: the Andreev approximation errs by order gap/mu = 1e-3
gap_t, energy_t = 1e-5, 0.5e-5
long_layers = [(10, height), (2.0e4, 0.0)]
r, t, _, _ = normal_smatrix(energy_t, long_layers)
_, _, rp, tp = normal_smatrix(energy_t, long_layers)
_, _, rp_m, tp_m = normal_smatrix(-energy_t, long_layers)
alpha = np.exp(-1j * np.arccos(energy_t / gap_t))
loop = 1 - alpha**2 * np.conj(rp_m) * rp
he_formula = alpha * np.conj(tp_m) * t / loop
ee_formula = r + tp * alpha**2 * np.conj(rp_m) * t / loop
ee_direct, he_direct = bdg(energy_t, long_layers, gap_t)
assert abs(he_direct - he_formula) < 3e-3
assert abs(ee_direct - ee_formula) < 3e-3

# --- Subgap energy dependence for a short scatterer ---
t_short = transmission([(10, height)])
for ratio in (0.3, 0.6, 0.95):
    expected = t_short**2 / (t_short**2 + 4 * (1 - t_short) * (1 - ratio**2))
    assert abs(r_he_prob(ratio * small_gap, [(10, height)], small_gap)
               - expected) < 2e-5

# --- Worked example: InAs wire with aluminium contact, rough values ---
gap, temperature, bias = 2e-4, 0.03, 20e-6
barrier_width, spacer, wire_width = 10.0, 100.0, 40.0
field, g_factor, band_gap, deeper = 0.02, 10.0, 0.4, -0.015
base = [(barrier_width, height), (spacer, 0.0)]
quantum = e**2 / const.h * 1e6          # e^2/h in microsiemens

k = np.sqrt(mu / C0)
kappa = np.sqrt((height - mu) / C0)
T = transmission(base)
closed = 1 / (1 + ((k**2 + kappa**2) / (2 * k * kappa)
                   * np.sinh(kappa * barrier_width))**2)
assert abs(T - closed) < 1e-10


def conductance(energy, layers=base, **kw):
    ee, he = bdg(energy, layers, kw.pop("gap", gap), **kw)
    return 2 * quantum * (1 - abs(ee)**2 + abs(he)**2)


for energy in (0.0, 5e-5, 1.5e-4):
    ee, he = bdg(energy, double(80.0), gap)
    assert abs(abs(ee)**2 + abs(he)**2 - 1) < 1e-9
    assert abs(r_he_prob(-energy, double(80.0), gap) - abs(he)**2) < 1e-9

G_formula = 4 * quantum * formula(T)
G_normal = 2 * quantum * T
G_bdg = conductance(0.0)
error_full = abs(G_bdg / G_formula - 1)
error_tenth = abs(conductance(0.0, gap=gap / 10) / G_formula - 1)
assert error_full < 2 * gap / mu and error_tenth < 0.2 * error_full

kT = const.k * temperature / e
x = np.linspace(-30, 30, 601)
weight = 1 / (4 * np.cosh(x / 2)**2) * (x[1] - x[0])
assert abs(weight.sum() - 1) < 1e-9
G_thermal = sum(w * conductance(y * kT) for w, y in zip(weight, x))
zeeman = 0.5 * g_factor * const.physical_constants[
    "Bohr magneton in eV/T"][0] * field
confinement = C0 * (np.pi / wire_width)**2
second_gap = 3 * confinement - mu
assert second_gap > 100 * kT
mass_factor = 1 + 2 * (confinement + mu) / band_gap
c_heavy = C0 / mass_factor
T_heavy = transmission(base, c=c_heavy)
T_step = transmission(base, deeper)
hv = 2 * C0 * k

print("Example inputs (rough values for an InAs wire with Al contact)")
print(f"  mass {mass_ratio} m_e, Fermi energy {mu * 1e3:.1f} meV")
print(f"  gap {gap * 1e3:.2f} meV, temperature {temperature} K")
print(f"  barrier {height * 1e3:.1f} meV x {barrier_width:.0f} nm, "
      f"spacer {spacer:.0f} nm")
print(f"  wire width {wire_width:.0f} nm, g factor size {g_factor:.0f}, "
      f"band gap {band_gap} eV")
print("Example results")
print(f"  k in lead {k:.5f} 1/nm, kappa in barrier {kappa:.5f} 1/nm")
print(f"  T {T:.4f}, R {1 - T:.4f}")
print(f"  R_he formula {formula(T):.4f}, R_ee {1 - formula(T):.4f}")
print(f"  e^2/h {quantum:.3f} uS, 2e^2/h {2 * quantum:.3f} uS, "
      f"4e^2/h {4 * quantum:.3f} uS")
print(f"  G_N {G_normal:.2f} uS, G_NS formula {G_formula:.2f} uS")
print(f"  G_NS/G_N {G_formula / G_normal:.4f}")
print(f"  G_NS from full BdG {G_bdg:.2f} uS")
print(f"  decay length hbar v/gap {hv / gap:.0f} nm")
print(f"  spacer energy hbar v/L {hv / spacer * 1e3:.2f} meV")
print("Neglected effects")
print(f"  finite gap/mu = {gap / mu:.3f}: "
      f"{100 * (G_bdg / G_formula - 1):+.3f} % against formula")
print(f"  same with gap/10: "
      f"{100 * (conductance(0.0, gap=gap / 10) / G_formula - 1):+.4f} %")
print("  Changes of G against full BdG at zero energy:")
for label, value in (
        (f"temperature, kT {kT * 1e6:.2f} ueV", G_thermal),
        (f"bias {bias * 1e6:.0f} uV", conductance(bias)),
        (f"field {field * 1e3:.0f} mT, spin splitting only, half of it {zeeman * 1e6:.2f} ueV",
         conductance(zeeman)),
        ("soft gap, broadening 0.01 gap",
         conductance(0.0, broadening=0.01 * gap)),
        (f"uniformly heavier mass x {mass_factor:.3f}",
         conductance(0.0, c=c_heavy)),
        (f"band bottom {-deeper * 1e3:.0f} meV deeper under Al",
         conductance(0.0, v_right=deeper))):
    print(f"  {label}: {value:.2f} uS, {100 * (value / G_bdg - 1):+.3f} %")
print(f"  heavier mass: T {T_heavy:.4f}, formula "
      f"{4 * quantum * formula(T_heavy):.2f} uS")
print(f"  deeper band: T {T_step:.4f}, formula "
      f"{4 * quantum * formula(T_step):.2f} uS")
print(f"  second subband in the lead above Fermi level by {second_gap * 1e3:.1f} meV")
print("all tests passed")
```

It prints:

```
T, R_he from BdG, R_he formula, G_NS/G_N from BdG (no unit)
  0.1000  0.00277  0.00277  0.0554
  0.5000  0.11111  0.11111  0.4444
  0.7639  0.38197  0.38197  1.0000
  0.9000  0.66942  0.66942  1.4876
  1.0000  1.00000  1.00000  2.0000
Double barrier: separation 15.31 nm, one barrier T 0.7955
  resonant T 1.000000, R_he from BdG 1.000000
Example inputs (rough values for an InAs wire with Al contact)
  mass 0.026 m_e, Fermi energy 10.0 meV
  gap 0.20 meV, temperature 0.03 K
  barrier 12.0 meV x 10 nm, spacer 100 nm
  wire width 40 nm, g factor size 10, band gap 0.4 eV
Example results
  k in lead 0.08261 1/nm, kappa in barrier 0.03694 1/nm
  T 0.7955, R 0.2045
  R_he formula 0.4362, R_ee 0.5638
  e^2/h 38.740 uS, 2e^2/h 77.481 uS, 4e^2/h 154.962 uS
  G_N 61.64 uS, G_NS formula 67.59 uS
  G_NS/G_N 1.0967
  G_NS from full BdG 68.04 uS
  decay length hbar v/gap 1211 nm
  spacer energy hbar v/L 2.42 meV
Neglected effects
  finite gap/mu = 0.020: +0.661 % against formula
  same with gap/10: +0.0655 %
  Changes of G against full BdG at zero energy:
  temperature, kT 2.59 ueV: 68.07 uS, +0.043 %
  bias 20 uV: 68.58 uS, +0.788 %
  field 20 mT, spin splitting only, half of it 5.79 ueV: 68.09 uS, +0.066 %
  soft gap, broadening 0.01 gap: 68.16 uS, +0.177 %
  uniformly heavier mass x 1.095: 62.92 uS, -7.526 %
  band bottom 15 meV deeper under Al: 109.72 uS, +61.251 %
  heavier mass: T 0.7796, formula 63.23 uS
  deeper band: T 0.9131, formula 109.35 uS
  second subband in the lead above Fermi level by 17.1 meV
all tests passed
```
